\section*{Linear Conduction Spin Splitting from CuPt Ordering in Zincblende Alloys}

\section{Definitions and conventions}

The crystal is a zincblende alloy with two kinds of cation on one fcc sublattice and a common anion. It is unstrained, nonmagnetic and free of applied fields. Energies are in eV or meV and lengths in nm. The cubic lattice constant is $a$.

The four bond directions from an anion to its neighbouring cations are
\begin{equation}
\mathbf b_0=(1,1,1),\quad \mathbf b_1=(1,-1,-1),\quad
\mathbf b_2=(-1,1,-1),\quad \mathbf b_3=(-1,-1,1).
\end{equation}
The ordering axis is taken along $\mathbf b_0$, with unit vector $\mathbf n=\mathbf b_0/\sqrt3$. The sense of $\mathbf n$ matters, because a bond points from anion to cation and $-\mathbf b_0$ is not a bond direction.

CuPt order is a composition wave on the cation sites $\mathbf R=(a/2)(m_1,m_2,m_3)$, where $m_1+m_2+m_3$ is even:
\begin{equation}
s(\mathbf R)=\cos(\mathbf q\cdot\mathbf R)=(-1)^{(m_1+m_2+m_3)/2},\qquad
\mathbf q=\frac{\pi}{a}(1,1,1).
\end{equation}
Successive (111) cation planes have $s=+1$ and $s=-1$. The order parameter $\eta$ multiplies this wave: $\eta=0$ is the averaged disordered alloy and $\eta=1$ is full order. Random fluctuations about the average are left out. The vector $\mathbf q$ is an $L$ point of the zincblende zone, so ordering folds $L$ onto $\Gamma$.

The conduction state at $\Gamma$ is a twofold degenerate level that transforms as an orbital scalar times spin one-half. The matrices $\boldsymbol\sigma$ are Pauli matrices acting in this doublet. They are the true spin if the orbital part is purely $s$-like; otherwise they describe a pseudospin with the same transformation law. The claim to be derived is
\begin{equation}
H_1=0\ \ (T_d),\qquad
H_1=\alpha\,(\mathbf n\times\mathbf k)\cdot\boldsymbol\sigma\ \ (C_{3v}).
\label{eq:claim}
\end{equation}
The prohibition in $T_d$ concerns this doublet, not the fourfold valence level.

\section{Which operations survive ordering}

Apply an operation $R$ of $T_d$ about a cation site. The wave becomes $\cos(\mathbf q\cdot R\mathbf R)=\cos(R^T\mathbf q\cdot\mathbf R)$. It is unchanged on all sites if and only if $R^T\mathbf q$ equals $\mathbf q$ or $-\mathbf q$ up to a reciprocal lattice vector.

Every operation of $T_d$ permutes the bond directions, so $R^T\mathbf q=(\pi/a)\mathbf b_j$. For $j=1$,
\begin{equation}
\frac{\pi}{a}(\mathbf b_1-\mathbf b_0)=\frac{2\pi}{a}(0,-1,-1),\qquad
\frac{\pi}{a}(\mathbf b_1+\mathbf b_0)=\frac{2\pi}{a}(1,0,0).
\end{equation}
Reciprocal vectors of the fcc lattice have the form $(2\pi/a)(h,k,l)$ with $h,k,l$ all even or all odd. Neither vector qualifies, and $j=2,3$ follow by permuting axes. Hence $j=0$ and $R\mathbf n=\mathbf n$. Adding a lattice translation can change only the overall sign of the wave, so it rescues no further operation.

Of the 24 operations of $T_d$, $24/4=6$ fix $\mathbf b_0$: the identity, two threefold rotations about $\mathbf n$, and three mirrors containing $\mathbf n$. They form $C_{3v}$.

\section{The allowed linear term}

A general Hamiltonian for the doublet is $h_0(\mathbf k)+\mathbf h(\mathbf k)\cdot\boldsymbol\sigma$. Time reversal sends $\mathbf k\to-\mathbf k$ and $\boldsymbol\sigma\to-\boldsymbol\sigma$, so $h_0$ is even and $\mathbf h$ is odd in $\mathbf k$. The linear part is therefore
\begin{equation}
H_1=\sum_{ij}k_iM_{ij}\sigma_j .
\end{equation}
Under $R$, the wavevector becomes $R\mathbf k$ and the axial vector $\boldsymbol\sigma$ becomes $\det(R)R\boldsymbol\sigma$. Invariance for all $\mathbf k$ requires
\begin{equation}
M=\det(R)\,R\,M\,R^T .
\label{eq:inv}
\end{equation}

\subsection{Tetrahedral symmetry}

The twofold rotation about $z$ is $\mathrm{diag}(-1,-1,1)$, with determinant $+1$. Equation~\eqref{eq:inv} then gives $M_{xz}=-M_{xz}=0$, and likewise for $M_{zx},M_{yz},M_{zy}$. The rotation about $x$ removes $M_{xy}$ and $M_{yx}$. A threefold rotation permutes the axes and makes the diagonal elements equal, so $M=c\,I$.

The mirror exchanging $x$ and $y$ has determinant $-1$. It gives $cI=-cRR^T=-cI$, hence $c=0$. The rotations alone would allow $c\,\mathbf k\cdot\boldsymbol\sigma$; the improper operations forbid it.

\subsection{Trigonal symmetry}

Choose $\mathbf e_1=(1,-1,0)/\sqrt2$, $\mathbf e_2=\mathbf n\times\mathbf e_1$ and $\mathbf e_3=\mathbf n$. A threefold rotation acts in the perpendicular plane as
\begin{equation}
R_2=\cos\theta\,I+\sin\theta\,J,\qquad
J=\begin{pmatrix}0&-1\\1&0\end{pmatrix},\qquad \theta=\frac{2\pi}{3}.
\end{equation}
The elements of $M$ joining $\mathbf e_3$ to the plane form two planar vectors that must equal their own rotated images, so they vanish. The planar block $m$ obeys $R_2m=mR_2$. Since $\sin\theta\neq0$, it commutes with $J$; this forces $m_{11}=m_{22}$ and $m_{12}=-m_{21}$, or $m=bI+cJ$. Three constants remain: $M_{33}$, $b$ and $c$.

The mirror $S=\mathrm{diag}(-1,1,1)$ belongs to the group and requires $M=-SMS$. This gives $M_{33}=-M_{33}=0$. In the plane, $S_2IS_2=I$ gives $b=-b=0$, whereas $S_2JS_2=-J$ leaves $c$ free. With $c=-\alpha$,
\begin{equation}
H_1=c(-k_1\sigma_2+k_2\sigma_1)
=\alpha(k_1\sigma_2-k_2\sigma_1)
=\alpha(\mathbf n\times\mathbf k)\cdot\boldsymbol\sigma ,
\end{equation}
because $\mathbf n\times\mathbf e_1=\mathbf e_2$ and $\mathbf n\times\mathbf e_2=-\mathbf e_1$. This establishes \eqref{eq:claim}. Explicit group averages of \eqref{eq:inv} gave 0 invariants for $T_d$, 1 for its rotations alone, 1 for $C_{3v}$ and 3 for its rotations alone.

Squaring $H_1$ gives $\alpha^2|\mathbf n\times\mathbf k|^2=\alpha^2k_\perp^2$, so
\begin{equation}
E_\pm=\pm|\alpha|k_\perp,\qquad \Delta E=2|\alpha|k_\perp .
\label{eq:split}
\end{equation}
The linear splitting is isotropic in the perpendicular plane, and the spins lie along $\pm\mathbf n\times\mathbf k$.

For $\mathbf k$ parallel to $\mathbf n$ the doublet stays degenerate beyond linear order. All six operations then leave $\mathbf k$ unchanged. The threefold rotation forces $\mathbf h$ along $\mathbf n$, and a mirror containing $\mathbf n$ reverses an axial vector along $\mathbf n$. Thus $\mathbf h=0$.

\section{How ordering generates the coefficient}

Symmetry allows $\alpha$ but does not give its size. Let $T$ be the lattice translation that exchanges the two cation classes. It changes $\eta$ to $-\eta$ and leaves $\mathbf n$, $\mathbf k$ and spin alone. Hence $\alpha(\eta)=\alpha(-\eta)$. Since $\alpha(0)=0$, the expansion for an isolated doublet begins as $\alpha=\alpha_2\eta^2$.

To find $\alpha_2$, write the Hamiltonian at $\mathbf k=0$ and its derivative along a unit vector $\mathbf u\perp\mathbf n$ as
\begin{equation}
H=H_0+\eta W,\qquad
v=\mathbf u\cdot\nabla_{\mathbf k}H=v_0+\eta v_1 .
\end{equation}
The original $\Gamma$ states have $T=+1$ and the folded $L$ states have $T=-1$. $H_0$ and $v_0$ conserve this label; $W$ and $v_1$ change it. Let the two columns of $S$ be the unperturbed doublet at energy $E_S$, and define
\begin{equation}
G=\sum_{m\notin S}\frac{|m\rangle\langle m|}{E_S-E_m}.
\end{equation}
The perturbed doublet obeys $HS(\eta)=S(\eta)\Lambda$, where
\begin{equation}
S(\eta)=S\left(1-\tfrac12\eta^2N\right)+\eta\phi_1+\eta^2\phi_2,
\qquad N=\phi_1^\dagger\phi_1 .
\end{equation}
The factor with $N$ keeps the states normalized through second order. There is no first-order energy, because $S^\dagger WS=0$. The first two orders, projected outside $S$, read
\begin{align}
(E_S-H_0)\phi_1&=WS &&\Rightarrow\quad \phi_1=GWS,\\
(E_S-H_0)\phi_2&=W\phi_1 &&\Rightarrow\quad \phi_2=GW\phi_1 .
\end{align}

Degenerate perturbation theory in $k$ gives the linear energies as $k$ times the eigenvalues of $S(\eta)^\dagger vS(\eta)$. Its zeroth-order part $S^\dagger v_0S$ vanishes by $T_d$ symmetry and time reversal. The first-order terms vanish because each changes the label $T$ once. The normalization term contains $S^\dagger v_0S$ and also vanishes. What remains is
\begin{equation}
\begin{split}
\alpha_2(\mathbf n\times\mathbf u)\cdot\boldsymbol\sigma
={}&\phi_1^\dagger v_0\phi_1
+\left(S^\dagger v_0\phi_2+\mathrm{h.c.}\right)\\
&+\left(S^\dagger v_1\phi_1+\mathrm{h.c.}\right).
\end{split}
\label{eq:alpha2}
\end{equation}
The first term is inherited from the $L$ states, the second comes from mixing among $\Gamma$ states, and the third from the change that bond modulation makes in the velocity operator. Bond modulation also enters $W$, and through it the first two terms, so the third term alone is not the whole effect of the bonds.

The inherited term has a direct meaning. The group of the $L$ point is already $C_{3v}$ in the disordered crystal, so its lowest conduction doublet $L_{1c}$ has a linear coefficient $\alpha_L$ for wavevectors measured from $L$. Ordering admixes this doublet with weight $w\eta^2$ and contributes $w\alpha_L\eta^2$.

Spin-orbit coupling is necessary. Without it, the orbital part of the conduction state at $\mathbf k=0$ is nondegenerate and can be chosen invariant under time reversal. Velocity is odd under time reversal, so its expectation value is zero and $\alpha=0$.

\subsection{Beyond the quadratic law}

If $L_{1c}$ dominates, two levels suffice. Let $\Delta$ be its height above the $\Gamma$ conduction level and $V$ the magnitude of the coupling at $\eta=1$. For each pseudospin,
\begin{equation}
H_{\rm two}=\begin{pmatrix}0&\eta V\\ \eta V&\Delta\end{pmatrix}.
\end{equation}
$W$ has no diagonal elements here because it changes $T$. The lower eigenstate has $L_{1c}$ weight
\begin{equation}
p=\frac12\left(1-\frac{\Delta}{\sqrt{\Delta^2+4\eta^2V^2}}\right)
=\frac12\left(1-\frac1{\sqrt{1+4w\eta^2}}\right),
\label{eq:p}
\end{equation}
where $w=V^2/\Delta^2$. For small $\eta$, $p\to w\eta^2$. The estimate $\alpha\simeq p\alpha_L$ therefore grows more slowly than $\eta^2$ once $2\eta V$ is comparable with $\Delta$.

\section{A worked example}

The example uses an $sp^3s^*$ nearest-neighbour tight-binding model with spin-orbit coupling. Its round parameters place it in the rough regime of GaInP$_2$. In the four-atom cell, each anion has one bond along $\mathbf n$ to one cation class and three bonds to the other. At $\eta=1$ the cation $s$ levels shift by $-0.3\,s$ eV and the hoppings are multiplied by $1+0.08\,s$, with $s=\pm1$. The two cations have equal spin-orbit coupling.

At $\eta=0$ the gap is $1.89$ eV, the valence spin-orbit splitting is $0.11$ eV and $\Delta=0.334$ eV. The three terms of \eqref{eq:alpha2}, in the order written, give
\begin{equation}
\alpha_2=3.09+0.97-0.51=3.55\ \mathrm{meV\,nm}.
\end{equation}
Direct diagonalization at $\eta=0.01$ gives $\alpha/\eta^2=3.546$ meV nm, against $3.547$ meV nm from the unrounded sum. The $L_{1c}$ doublet alone supplies
\begin{equation}
w\alpha_L=0.2652\times12.8\ \mathrm{meV\,nm}=3.4\ \mathrm{meV\,nm}.
\end{equation}
The other contributions nearly cancel in this model.

At $\eta=0.5$, diagonalization gives
\begin{equation}
\alpha=0.735\ \mathrm{meV\,nm}=5.10\times10^{-4}\ \text{Hartree bohr}.
\end{equation}
The quadratic law would give $3.55\times0.25=0.89$ meV nm. Equation~\eqref{eq:p} gives $p=0.0555$ and $p\alpha_L=0.71$ meV nm. At $\eta=1$ it gives $p=0.152$ and $p\alpha_L=1.94$ meV nm, against $1.99$ meV nm from diagonalization. Saturation of the $L_{1c}$ weight thus accounts for most of the departure from the quadratic law.

For $10^{17}$ electrons per cm$^3$, the spherical-band Fermi wavevector is $k_F=(3\pi^2n_e)^{1/3}=0.144$ nm$^{-1}$, where $n_e$ is the density. Perpendicular to $\mathbf n$,
\begin{equation}
2\alpha k_F=2\times0.735\times0.1436=0.211\ \mathrm{meV}.
\end{equation}
The full band calculation gives $0.209$ meV along $[1\bar10]$ and $0.208$ meV along $[11\bar2]$. The model mass is $0.164\,m_e$ perpendicular to $\mathbf n$ and $0.165\,m_e$ along it, so mass anisotropy is negligible here.

\section{Range of the linear law}

The disordered crystal retains the cubic Dresselhaus term
\begin{equation}
H_3=\gamma\left[\sigma_xk_x(k_y^2-k_z^2)+\text{cyclic terms}\right].
\end{equation}
For $\mathbf k=k(1,-1,0)/\sqrt2$, the vector multiplying $\boldsymbol\sigma$ is $\gamma k^3(1,1,0)/(2\sqrt2)$. Its length is $|\gamma|k^3/2$, so the splitting is $|\gamma|k^3$. The model gives $\gamma=-3.34$ meV nm$^3$ from the splitting at $k=0.05$ nm$^{-1}$ ($-3.35$ as $k\to0$), with the sign fixed by the spin direction of the upper state, and a fitted power of $2.995$ between $k=0.05$ and $0.1$ nm$^{-1}$.

Using this $\gamma$ also in the ordered crystal, the linear and cubic splittings along $[1\bar10]$ are equal at
\begin{equation}
k_c=\sqrt{\frac{2|\alpha|}{|\gamma|}}
=\sqrt{\frac{2\times0.735}{3.34}}=0.66\ \mathrm{nm}^{-1}.
\end{equation}
Their ratio, cubic to linear, is $(k/k_c)^2$: about $0.05$ at $k_F$ and $0.38$ at the 300 K thermal wavevector $k_T=0.409$ nm$^{-1}$, defined by $\hbar^2k_T^2/(2m)=\tfrac32k_BT$ with $m$ the mass perpendicular to $\mathbf n$. These figures extrapolate the pure cubic law, which overestimates the splitting of the disordered crystal at large $k$: the bands give $0.214$ meV at $k_T$ against $|\gamma|k^3=0.229$ meV, a ratio of $0.36$, and $0.82$ meV at $k_c$ against $0.97$ meV, so the band splitting reaches $2|\alpha|k$ only near $0.735$ nm$^{-1}$. The two terms add as vectors, so these ratios are not the fractional changes of the total splitting. Here $\alpha$ and $\gamma$ have opposite signs: the terms reinforce each other along $[110]$ and partly oppose each other along $[1\bar10]$.

Ordering also adds cubic terms of its own, and the size of the correction depends on direction. At $k_T$ and $\eta=0.5$, diagonalization gives $0.578$ meV along $[1\bar10]$, against $0.601$ meV from the linear term alone. Along $[110]$ it gives $0.594$ meV against $0.347$ meV, so the linear law has failed there. At $k_F$ the excess along $[110]$ is about 9\%.

\section{Relation to real layers}

The gap and valence spin-orbit splitting are of the size found in GaInP$_2$. The model mass is higher than the rough real value of $0.1\,m_e$. Its gap falls by only $28$ meV at $\eta=0.5$, whereas strongly ordered layers show reductions of roughly $0.1$ eV. The ordering coupling is therefore probably too weak. Doubling both modulations at $\eta=0.5$, which in this model is the same as setting $\eta=1$, brings the gap reduction to about $0.1$ eV and raises $\alpha$ to $1.99$ meV nm. A serious simplification is equal spin-orbit coupling on the two cations. Changing it by $\pm40\%$ at $\eta=1$, hence $\pm20\%$ at $\eta=0.5$, moves $\alpha$ from $0.735$ to $-0.104$ meV nm with the other parameters fixed. That variation gives the stronger coupling to the cation with the lower $s$ level and larger hopping, which is the gallium-like one; in the real alloy indium has the stronger coupling. Reversing the variation, so that the indium-like cation has the stronger coupling, gives $1.58$ meV nm. The example therefore gives no reliable magnitude of $\alpha$ for GaInP$_2$, and its sign rests on the model parameters; the form of $H_1$ is unaffected.

Scattering also limits what can be resolved. For an assumed mobility $\mu=1000$ cm$^2$/Vs, $\hbar/\tau=\hbar e/(m\mu)=7.0$ meV. This exceeds both the spin splitting and the Fermi energy of $4.8$ meV. The thermal energy at 4 K is $0.34$ meV, so the electrons would be degenerate in a clean band, but at this mobility a sharp Fermi wavevector is only a nominal scale. If the electrons come from donors, there is a further limit: for the model mass and a permittivity near 12, the Mott density is roughly $3\times10^{17}$ cm$^{-3}$, so at $10^{17}$ cm$^{-3}$ many electrons would be bound at 4 K. The splitting would not appear as two resolved levels. The spin precession angle between collisions is about $0.211/7.04=0.03$ rad.

Layers may contain several ordering variants. If the electron averages over two equal variants along $\mathbf b_1$ and $\mathbf b_2$, with equal $\alpha$, then
\begin{equation}
\frac{\mathbf n_1+\mathbf n_2}{2}=\frac{(0,0,-1)}{\sqrt3}.
\end{equation}
A linear term of strength $0.577\,\alpha$ remains about the $[001]$ axis. Four equal variants cancel, since $\sum_j\mathbf b_j=0$. This averaging does not describe domains large enough for each to act separately. Strain, interfaces and electric fields can lower the symmetry further and add linear terms outside \eqref{eq:claim}. The remaining values are in the numerical output.

\section*{Computed values}
\begin{verbatim}
operations in Td: 24
operations kept by CuPt order: 6
linear invariants Td, T, C3v, C3: 0 1 1 3
lattice constant: 0.565 nm
cation s modulation at eta=1: -0.3 eV
relative hopping modulation at eta=1: 0.08
gap, eta=0: 1.894 eV
valence spin-orbit splitting, eta=0: 0.1111 eV
L1c minus Gamma1c, eta=0: 0.3342 eV
gap, eta=0.5: 1.866 eV
power of k in splitting, eta=0: 2.9953
cubic coefficient gamma, eta=0: 3.343 meV nm^3
alpha2, inherited from L: 3.085 meV nm
alpha2, mixing of Gamma states: 0.9722 meV nm
alpha2, bond modulation: -0.5106 meV nm
alpha2, total: 3.547 meV nm
alpha_L of L1c doublet: 12.8 meV nm
L1c weight divided by eta^2: 0.2652
part of alpha2 from L1c alone: 3.396 meV nm
alpha/eta^2 at eta=0.01: 3.546 meV nm
alpha/eta^2 at eta=0.1: 3.517 meV nm
alpha/eta^2 at eta=0.25: 3.369 meV nm
alpha/eta^2 at eta=0.5: 2.939 meV nm
alpha/eta^2 at eta=1.0: 1.985 meV nm
alpha at eta=0.5: 0.7348 meV nm
alpha at eta=0.5: 0.0005103 Hartree bohr
alpha, cation spin-orbit +-40% at eta=1: -0.1044 meV nm
electron density: 1e+17 cm^-3
Fermi wavevector: 0.1436 nm^-1
linear splitting at kF: 0.211 meV
full splitting at kF along [1-10]: 0.2085 meV
full splitting at kF along [11-2] axis: 0.2084 meV
splitting at kF along [1-10], eta=0: 0.009819 meV
k where linear equals cubic, [1-10]: 0.663 nm^-1
mass perpendicular to n: 0.1644 m_e
mass along n: 0.1654 m_e
Fermi energy, perpendicular mass: 4.778 meV
thermal energy at 4 K: 0.3447 meV
thermal energy at 300 K: 25.85 meV
thermal wavevector at 300 K: 0.4091 nm^-1
mobility assumed: 1000 cm^2/Vs
scattering broadening hbar/tau: 7.042 meV
linear term left by two equal variants: 0.5774
linear term left by four equal variants: 0
\end{verbatim}
